**Elastic repulsion of two adatoms on an isotropic half-space**

The program tests $W=P^2(1-\nu^2)/(\pi Ed^3)$, where $P$ is the in-plane force moment per axis, $E$ the Young modulus, $\nu$ the Poisson ratio and $d$ the separation. It asserts symbolically that the interior field under a sinusoidal load is in equilibrium, and numerically that its strain energy is half the product of force and displacement. It recomputes the surface response from the elastic equations in depth, and asserts that damped plane-wave integrals and sums over small groups of point forces reproduce the derived results. Further assertions cover the anisotropic law on a cubic (001) surface, the electrostatic dipole law and the envelope of the surface-band interaction. For rough tungsten values and an assumed $P=5$ eV, the output gives $W=3.36$ meV at 0.948 nm. Forces on four real neighbours reduce this by 25% along [100] but raise it along [110]. With rough elastic constants for tungsten, its residual anisotropy changes $W$ by about 2%, and changes of a few percent in those constants can reverse the sign of this small effect. With copper's rough constants the interaction along [100] turns attractive, and the estimated envelope of a surface-band interaction at the free-electron mass, which is a scale and not an upper limit, is five times the elastic energy.

## Numerical verification

```python
"""
Result under test: two identical adatoms, each an isotropic in-plane force
dipole P (P = sum F_x x = sum F_y y) on an isotropic elastic half-space, have
the interaction energy  W = P^2 (1 - nu^2) / (pi E d^3)  at fixed P.
E: Young modulus, nu: Poisson ratio, d: separation. The solid fills z > 0.
Surface response to a force wave of wavenumber k: u = g f / k, with g_L for
force along the wavevector and g_T for force across it.
Units in the example: nm, eV, eV/nm^3.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import schur
from scipy.special import j0, y0
from scipy.integrate import cumulative_trapezoid


def elastic_energy(P, E, nu, d):
    return P**2 * (1 - nu**2) / (np.pi * E * d**3)


# ---- interior field under a sinusoidal shear load (k = 1, shear modulus 1)
x, z = sp.symbols("x z", real=True)
n = sp.symbols("nu", positive=True)
a, b, c = 2 * (1 - n), -1, -(1 - 2 * n)
ux = (a + b * z) * sp.exp(-z) * sp.cos(x)
uz = -(c + b * z) * sp.exp(-z) * sp.sin(x)
exx, ezz = sp.diff(ux, x), sp.diff(uz, z)
exz = (sp.diff(ux, z) + sp.diff(uz, x)) / 2
lame = 2 * n / (1 - 2 * n)
sxx = lame * (exx + ezz) + 2 * exx
szz = lame * (exx + ezz) + 2 * ezz
sxz = 2 * exz
assert sp.simplify(sp.diff(sxx, x) + sp.diff(sxz, z)) == 0
assert sp.simplify(sp.diff(sxz, x) + sp.diff(szz, z)) == 0
assert sp.simplify(szz.subs(z, 0)) == 0
load = sp.simplify(-sxz.subs({z: 0, x: 0}))
# shear modulus 1 means E = 2 (1 + nu)
assert sp.simplify(a / load - 2 * (1 - n**2) / (2 * (1 + n))) == 0
# vertical strain at the free surface follows the in-plane strain
assert sp.simplify((ezz + n / (1 - n) * exx).subs(z, 0)) == 0
# strain energy integrated through the depth equals half force times shift
density = (sxx * exx + szz * ezz + 2 * sxz * exz) / 2
for nu_test in (sp.Rational(1, 10), sp.Rational(3, 10)):
    dens = sp.lambdify((x, z), density.subs(n, nu_test), "numpy")
    zn, wn = np.polynomial.laguerre.laggauss(30)
    xs = np.arange(16) * 2 * np.pi / 16
    stored = sum(w * np.exp(q) * np.mean(dens(xs, q)) for q, w in zip(zn, wn))
    half_work = float((load * a / 4).subs(n, nu_test))
    assert abs(stored / half_work - 1) < 1e-8


# ---- surface response from the elastic equations, any cubic (001) solid
def cubic_tensor(c11, c12, c44):
    I = np.eye(3)
    C = c12 * np.einsum("ij,kl->ijkl", I, I)
    C += c44 * (np.einsum("ik,jl->ijkl", I, I) + np.einsum("il,jk->ijkl", I, I))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def surface_response(constants, phi):
    """3x3 response at k = 1 for a wavevector at angle phi from [100]."""
    scale = constants[2]
    C = cubic_tensor(*(np.array(constants) / scale))
    m = np.array([np.cos(phi), np.sin(phi), 0.0])
    normal = np.array([0.0, 0.0, 1.0])
    Q = np.einsum("ijkl,j,l->ik", C, m, m)
    R = np.einsum("ijkl,j,l->ik", C, m, normal)
    T_inv = np.linalg.inv(np.einsum("ijkl,j,l->ik", C, normal, normal))
    depth_matrix = np.block([[-1j * T_inv @ R.T, T_inv + 0j],
                             [Q - R @ T_inv @ R.T + 0j, -1j * R @ T_inv]])
    _, V, count = schur(depth_matrix, output="complex", sort="lhp")
    assert count == 3
    return -V[:3, :3] @ np.linalg.inv(V[3:, :3]) / scale


def longitudinal(constants, phi):
    m = np.array([np.cos(phi), np.sin(phi), 0.0])
    return (m @ surface_response(constants, phi) @ m).real


def isotropic_constants(E, nu):
    mu = E / (2 * (1 + nu))
    lam = 2 * mu * nu / (1 - 2 * nu)
    return lam + 2 * mu, lam, mu


def green(r, E, nu):
    """In-plane surface displacement tensor for a unit point force."""
    R = np.linalg.norm(r)
    return (1 + nu) / (np.pi * E * R) * (
        (1 - nu) * np.eye(2) + nu * np.outer(r, r) / R**2)


phis = np.arange(40000) * 2 * np.pi / 40000


def undamped(integral, s=0.002):
    """Remove the first-order effect of the damping factor exp(-s k)."""
    return 2 * integral(s) - integral(2 * s)


def plane_wave_energy(g_values, theta):
    """W for P = 1, d = 1 along theta, summed over damped plane waves."""
    def integral(s):
        kernel = 2 / (s - 1j * np.cos(phis - theta))**3
        return -np.mean(g_values * kernel).real / (2 * np.pi)
    return undamped(integral)


def dipole_forces(offsets, P):
    return P * offsets / np.sum(offsets[:, 0]**2)


def point_force_energy(separation, offsets, P, E, nu):
    F = dipole_forces(offsets, P)
    total = 0.0
    for xi, Fi in zip(offsets, F):
        for xj, Fj in zip(offsets, F):
            total -= Fj @ green(separation + xj - xi, E, nu) @ Fi
    return total


square = np.array([[1, 1], [1, -1], [-1, 1], [-1, -1]]) / 2.0
for nu_t in (0.05, 0.28, 0.45):
    E_t = 1.7
    resp = surface_response(isotropic_constants(E_t, nu_t), 0.0)
    gL, gT = resp[0, 0].real, resp[1, 1].real
    assert abs(gL / (2 * (1 - nu_t**2) / E_t) - 1) < 1e-6
    assert abs(gT / (2 * (1 + nu_t) / E_t) - 1) < 1e-6
    # point-force tensor from plane waves, observed at unit distance
    th = 0.4
    unit = np.array([np.cos(th), np.sin(th)])
    mx, my = np.cos(phis), np.sin(phis)
    comps = {(0, 0): gL * mx**2 + gT * my**2,
             (0, 1): (gL - gT) * mx * my,
             (1, 1): gL * my**2 + gT * mx**2}
    for (i, j), values in comps.items():
        def integral(s, values=values):
            damp = s / (s**2 + np.cos(phis - th)**2)
            return np.mean(values * damp) / (2 * np.pi)
        assert abs(undamped(integral) - green(unit, E_t, nu_t)[i, j]) < 1e-3 * gT
    W_t = elastic_energy(1.0, E_t, nu_t, 1.0)
    assert abs(plane_wave_energy(gL * np.ones_like(phis), th) / W_t - 1) < 1e-3
    # explicit sums over small groups of real forces
    small = 0.01 * square
    assert abs(point_force_energy(unit, small, 1.0, E_t, nu_t) / W_t - 1) < 2e-3
    shift = sum(green(unit - xo, E_t, nu_t) @ Fo
                for xo, Fo in zip(small, dipole_forces(small, 1.0)))
    expected = (1 - nu_t**2) / (np.pi * E_t) * unit
    assert np.linalg.norm(shift - expected) < 2e-3 * np.linalg.norm(expected)


# ---- cubic anisotropy: W = P^2 (g + g'') / (2 pi d^3)
def harmonics(constants):
    angles = np.arange(64) * 2 * np.pi / 64
    values = [longitudinal(constants, p) for p in angles]
    coef = np.fft.rfft(values).real / 64
    coef[1:-1] *= 2
    return coef


def cubic_energy(coef, theta):
    order = np.arange(len(coef))
    return np.sum(coef * (1 - order**2) * np.cos(order * theta)) / (2 * np.pi)


tungsten = (520.0, 205.0, 160.0)   # GPa, rough
copper = (170.0, 122.0, 75.0)      # GPa, rough
coef_w, coef_cu = harmonics(tungsten), harmonics(copper)
g_cu = sum(q * np.cos(i * phis) for i, q in enumerate(coef_cu))
for th in (0.0, 0.3, np.pi / 4):
    difference = plane_wave_energy(g_cu, th) - cubic_energy(coef_cu, th)
    assert abs(difference) < 0.01 * coef_cu[0] / (2 * np.pi)

# ---- electrostatic law: charges at height h over a conductor, with images
h = 0.01
assert abs((1 - 1 / np.sqrt(1 + 4 * h**2)) / (2 * h**2) - 1) < 1e-3

# ---- surface-band law: double scattering, strongest s-wave phase shift
kd = np.linspace(1e-8, 40, 400001)
band = -(4 / np.pi) * cumulative_trapezoid(kd * j0(kd) * y0(kd), kd, initial=0)
amplitude = np.max(np.abs(band[kd > 34]))   # in units hbar^2/(m d^2)
assert abs(amplitude / (2 / np.pi**2) - 1) < 0.02

# ---- worked example: adatoms on tungsten (001)
eV = const.e
GPa = 1e9 * 1e-27 / eV             # in eV/nm^3
E_GPa, nu, P, a0, temp = 410.0, 0.28, 5.0, 0.316, 300.0
E = E_GPa * GPa
d = 3 * a0
W = elastic_energy(P, E, nu, d)
print(f"Young modulus: {E_GPa:.0f} GPa = {E:.1f} eV/nm^3")
print(f"Poisson ratio: {nu:.2f}")
print(f"dipole P per axis: {P:.1f} eV")
print(f"lattice spacing: {a0:.3f} nm")
print(f"separation d (3 spacings): {d:.3f} nm")
print(f"longitudinal response g_L: {2*(1-nu**2)/E:.4e} nm^3/eV")
print(f"prefactor W d^3: {W*d**3*1e3:.3f} meV nm^3")
print(f"elastic repulsion W: {W*1e3:.3f} meV = {W*eV:.3e} J")
print(f"repulsive force 3W/d: {3*W/d*1e3:.2f} meV/nm")
print(f"surface displacement at d: {P*(1-nu**2)/(np.pi*E*d**2)*1e3:.3f} pm")
print(f"areal strain at d: {-W/P:.3e}")
for m in (4, 6, 10):
    print(f"W at {m} spacings ({m*a0:.3f} nm): "
          f"{elastic_energy(P, E, nu, m*a0)*1e3:.4f} meV")

arms = a0 * square
force = np.linalg.norm(dipole_forces(arms, P)[0])
print(f"force on each of four neighbours: {force:.2f} eV/nm")
print(f"force arm: {np.linalg.norm(arms[0]):.3f} nm")
for m in (3, 6, 10):
    ratio = (point_force_energy(np.array([m * a0, 0.0]), arms, P, E, nu)
             / elastic_energy(P, E, nu, m * a0))
    print(f"finite-arm W / point-dipole W at {m} spacings: {ratio:.4f}")

for name, cs, coef in (("tungsten", tungsten, coef_w),
                       ("copper", copper, coef_cu)):
    print(f"{name} rough C11, C12, C44: "
          f"{cs[0]:.0f}, {cs[1]:.0f}, {cs[2]:.0f} GPa")
    print(f"{name} anisotropy 2C44/(C11-C12): {2*cs[2]/(cs[0]-cs[1]):.3f}")
    mean = coef[0] / (2 * np.pi)
    print(f"{name} W[100] / angular mean: {cubic_energy(coef, 0)/mean:.4f}")
    print(f"{name} W[110] / angular mean: "
          f"{cubic_energy(coef, np.pi/4)/mean:.4f}")
mean_ratio = coef_w[0] / (2 * (1 - nu**2) / E_GPa)
print(f"tungsten angular mean / isotropic formula: {mean_ratio:.4f}")

P_vertical = 0.5 * P
P_eff = P - nu / (1 - nu) * P_vertical
print(f"assumed vertical moment: {P_vertical:.2f} eV")
print(f"effective P with vertical moment: {P_eff:.3f} eV")
print(f"W with vertical moment: {elastic_energy(P_eff, E, nu, d)*1e3:.3f} meV")
susceptibility = 10 * P
print(f"assumed |dP/d(areal strain)|: {susceptibility:.0f} eV")
print(f"relative change of P by neighbour: {susceptibility*W/P/P*100:.2f} %")

debye = 1e-21 / const.c            # C m
p_debye = 0.5
W_el = (2 * (p_debye * debye)**2
        / (4 * np.pi * const.epsilon_0 * (d * 1e-9)**3) / eV)
print(f"assumed electric dipole: {p_debye:.1f} debye")
print(f"electrostatic repulsion: {W_el*1e3:.3f} meV")
W_band = 2 * const.hbar**2 / (np.pi**2 * const.m_e * (d * 1e-9)**2) / eV
print(f"surface-band envelope, rough scale: {W_band*1e3:.2f} meV")
print(f"surface-band envelope / W: {W_band/W:.2f}")
kT = const.k * temp / eV
print(f"thermal energy at {temp:.0f} K: {kT*1e3:.2f} meV")
print(f"Boltzmann factor exp(-W/kT): {np.exp(-W/kT):.4f}")
print("done: every assertion held")
```

Running it gives:

```
Young modulus: 410 GPa = 2559.0 eV/nm^3
Poisson ratio: 0.28
dipole P per axis: 5.0 eV
lattice spacing: 0.316 nm
separation d (3 spacings): 0.948 nm
longitudinal response g_L: 7.2028e-04 nm^3/eV
prefactor W d^3: 2.866 meV nm^3
elastic repulsion W: 3.364 meV = 5.389e-22 J
repulsive force 3W/d: 10.65 meV/nm
surface displacement at d: 0.638 pm
areal strain at d: -6.728e-04
W at 4 spacings (1.264 nm): 1.4191 meV
W at 6 spacings (1.896 nm): 0.4205 meV
W at 10 spacings (3.160 nm): 0.0908 meV
force on each of four neighbours: 11.19 eV/nm
force arm: 0.223 nm
finite-arm W / point-dipole W at 3 spacings: 0.7465
finite-arm W / point-dipole W at 6 spacings: 0.9167
finite-arm W / point-dipole W at 10 spacings: 0.9684
tungsten rough C11, C12, C44: 520, 205, 160 GPa
tungsten anisotropy 2C44/(C11-C12): 1.016
tungsten W[100] / angular mean: 0.9768
tungsten W[110] / angular mean: 1.0233
copper rough C11, C12, C44: 170, 122, 75 GPa
copper anisotropy 2C44/(C11-C12): 3.125
copper W[100] / angular mean: -0.8177
copper W[110] / angular mean: 3.0686
tungsten angular mean / isotropic formula: 1.0059
assumed vertical moment: 2.50 eV
effective P with vertical moment: 4.028 eV
W with vertical moment: 2.183 meV
assumed |dP/d(areal strain)|: 50 eV
relative change of P by neighbour: 0.67 %
assumed electric dipole: 0.5 debye
electrostatic repulsion: 0.366 meV
surface-band envelope, rough scale: 17.18 meV
surface-band envelope / W: 5.11
thermal energy at 300 K: 25.85 meV
Boltzmann factor exp(-W/kT): 0.8780
done: every assertion held
```
